# Separating electron and hole photoionization cross sections from a photocapacitance transient: a program that tests the result

```python
# Result under test: for a two-state trap under light of flux Phi,
#   sigma_p = R*f_inf/Phi  and  sigma_n = R*(1-f_inf)/Phi,
# R = total optical rate, f_inf = steady electron occupancy.
# sigma_n: electron to conduction band; sigma_p: hole to valence band.
# Diode: p-type, donor trap, all traps hold a hole at the start (f=0).
# f_inf is read from squared capacitances, with a reference light that
# emits holes only (f=1). Lengths in cm, densities in cm^-3, energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

q = sc.e
eps = 11.7 * sc.epsilon_0 / 100.0          # F/cm
T = 77.0
kT = sc.k * T / q                          # eV
NA, NT = 1e15, 5e13
area, V = 0.01, 10.0                       # cm^2, total band bending in V
flux = 1e15                                # cm^-2 s^-1
sp_true, sn_true = 6e-17, 2e-17            # cm^2
sp_ref = 5e-17                             # cm^2, reference light
t1 = 10.0                                  # s
E_hole, E_gap, E_boron = 0.28, 1.17, 0.045
hv_ref, hv_meas = 0.60, 1.05
cap_h, cap_e = 1e-15, 1e-14                # rough capture cross sections, cm^2

x = np.linspace(0.0, 5e-4, 2501)
dx = x[1] - x[0]


def cumulative(y):
    return np.concatenate(([0.0], np.cumsum(0.5 * (y[1:] + y[:-1])) * dx))


def depletion(f, na=NA, nt=NT, volt=V):
    """Width and cumulative charge moments for any occupancy profile."""
    rho = na - nt * (1.0 - f) + 0.0 * x
    charge, moment = cumulative(rho), cumulative(x * rho)
    width = np.interp(eps * volt / q, moment, x)
    return width, charge, moment


def cap_pF(f, na=NA, nt=NT):
    return eps * area / depletion(f, na, nt)[0] * 1e12


def extract(c0, c1, cinf, cref, power=2):
    a0, a1, ai, ar = [c**power for c in (c0, c1, cinf, cref)]
    rate = np.log((ai - a0) / (ai - a1)) / t1
    occ = (ai - a0) / (ar - a0)
    return rate, occ, rate * occ / flux, rate * (1 - occ) / flux


def occupancy(times, sp, sn):
    """Direct numerical integration of the rate equation."""
    rhs = lambda t, f: sp * flux * (1 - f) - sn * flux * f
    sol = solve_ivp(rhs, (0, times[-1]), [0.0], t_eval=times,
                    method="LSODA", rtol=1e-10, atol=1e-12)
    return sol.y[0]


# Uniform occupancy: recovery for several densities and ratios
for nt, sp, sn in [(5e13, 6e-17, 2e-17), (3e14, 1e-17, 9e-17),
                   (1e14, 9e-17, 1e-17)]:
    f1, fi = occupancy([t1, 250.0], sp, sn)
    data = [cap_pF(f, NA, nt) for f in (0.0, f1, fi, 1.0)]
    got = extract(*data)
    assert abs(got[2] / sp - 1) < 1e-3 and abs(got[3] / sn - 1) < 1e-3
    linear = extract(*data, power=1)
    assert abs(linear[3] / sn - 1) > 5 * abs(got[3] / sn - 1)

# Initial slope of the normalised squared capacitance
dt0 = 0.01
f_early = occupancy([dt0], sp_true, sn_true)[0]
c_a, c_b, c_c = cap_pF(0.0), cap_pF(f_early), cap_pF(1.0)
slope = (c_b**2 - c_a**2) / (c_c**2 - c_a**2) / dt0
assert abs(slope / (sp_true * flux) - 1) < 0.01

# One transient does not fix both cross sections
R_true = flux * (sp_true + sn_true)
f_true = sp_true / (sp_true + sn_true)
sp_alt = R_true * f_true / 2 / flux
sn_alt = R_true / flux - sp_alt
times = [2.0, 10.0, 30.0, 100.0]
trace_a = [cap_pF(f) for f in occupancy(times, sp_true, sn_true)]
trace_b = [cap_pF(f, NA + NT, 2 * NT)
           for f in occupancy(times, sp_alt, sn_alt)]
assert np.allclose(trace_a, trace_b, rtol=1e-6)

# Free holes in the neutral region, with boron freeze-out (mass m0, rough)
v_th = np.sqrt(3 * sc.k * T / sc.m_e) * 100


def band_density(temp):
    return 2 * (2 * np.pi * sc.m_e * sc.k * temp / sc.h**2)**1.5 * 1e-6


K = band_density(T) / 4 * np.exp(-E_boron / kT)
p0 = (-(NT + K) + np.sqrt((NT + K)**2 + 4 * K * (NA - NT))) / 2


def simulate(sp, sn, t_end, capture=cap_h, dt=0.1):
    """Position-resolved occupancy with hole capture near the edge."""
    f = np.zeros_like(x)
    caps = [cap_pF(f)]
    for _ in range(int(round(t_end / dt))):
        w, charge, moment = depletion(f)
        qw, mw = np.interp(w, x, charge), np.interp(w, x, moment)
        psi = q / eps * ((mw - moment) - x * (qw - charge))
        psi = np.where(x < w, np.maximum(psi, 0.0), 0.0)
        k = flux * (sp + sn) + capture * v_th * p0 * np.exp(-psi / kT)
        steady = sp * flux / k
        f = steady + (f - steady) * np.exp(-k * dt)
        caps.append(cap_pF(f))
    return np.array(caps), f


trace, f_main = simulate(sp_true, sn_true, 180.0)
trace_ref, f_ref = simulate(sp_ref, 0.0, 300.0)
i1 = int(round(t1 / 0.1))
raw = [trace[0], trace[i1], trace[-1], trace_ref[-1]]
data = [round(float(c), 3) for c in raw]
R, occ, sp_got, sn_got = extract(*data)
ideal = extract(*raw)
assert abs(sp_got / sp_true - 1) < 0.03
assert abs(sn_got / sn_true - 1) < 0.03

# Capacitance from its definition dQ/dV with frozen, nonuniform traps
q_side = []
for volt in (V - 0.1, V + 0.1):
    w, charge, _ = depletion(f_main, volt=volt)
    q_side.append(q * area * np.interp(w, x, charge))
c_def = (q_side[1] - q_side[0]) / 0.2 * 1e12
assert abs(c_def / trace[-1] - 1) < 1e-3


# Edge-layer formula against the position-resolved simulation
def edge_model(rate, f):
    bend = kT * np.log(cap_h * v_th * p0 / rate)
    lam = np.sqrt(2 * eps * bend / (q * (NA - NT)))
    eq = lambda w: ((NA - NT) * w**2 + f * NT * (w - lam)**2
                    - 2 * eps * V / q)
    w = brentq(eq, lam, 5e-4)
    return bend, lam, w, eps * area / w * 1e12


bend, lam, w_main, c_edge = edge_model(R_true, f_true)
c_edge_ref = edge_model(sp_ref * flux, 1.0)[3]
assert abs((c_edge - raw[0]) / (raw[2] - raw[0]) - 1) < 0.015
assert abs((c_edge_ref - raw[0]) / (raw[3] - raw[0]) - 1) < 0.015
NT_app = (NA - NT) * (data[3]**2 / data[0]**2 - 1)

# Stronger hole capture: the separation should hardly change
tr_s = simulate(sp_true, sn_true, 180.0, 100 * cap_h)[0]
rf_s = simulate(sp_ref, 0.0, 300.0, 100 * cap_h)[0]
strong = extract(tr_s[0], tr_s[i1], tr_s[-1], rf_s[-1])
assert abs(strong[3] / sn_true - 1) < 0.04

# Impure reference light: electron emission is 1 % of hole emission
r_imp = 0.01
c_u = [cap_pF(f) for f in (0.0, f_true, 1 / (1 + r_imp))]
occ_imp = (c_u[1]**2 - c_u[0]**2) / (c_u[2]**2 - c_u[0]**2)
assert abs(occ_imp - f_true * (1 + r_imp)) < 1e-4
sn_imp = R_true * (1 - occ_imp) / flux

# Incomplete filling, worst case: 0.1 V of band bending remains during the
# pulse and no trap in that layer captures a hole. Holes do spill into the
# layer, so the weight found here is an upper limit.
V_pulse = 0.1
w_pulse = np.sqrt(2 * eps * V_pulse / (q * (NA - NT)))
c0_bad = cap_pF(np.where(x < w_pulse, 1.0, 0.0))
occ_bad = (raw[2]**2 - c0_bad**2) / (raw[3]**2 - c0_bad**2)
weight = w_pulse**2 / (w_main - lam)**2
shift = (ideal[1] - weight) / (1 - weight) - ideal[1]
assert abs((occ_bad - ideal[1]) / shift - 1) < 0.1
sn_bad = ideal[0] * (1 - occ_bad) / flux


# Other neglected effects
def thermal_hole(temp):
    v = np.sqrt(3 * sc.k * temp / sc.m_e) * 100
    return (cap_h * v * band_density(temp)
            * np.exp(-E_hole * q / (sc.k * temp)))


T_limit = brentq(lambda t: thermal_hole(t) - 0.01 * R_true, 60, 200)
recapture = cap_e * NT * w_main
J_limit = q * 0.01 * R_true / cap_e
w, charge, _ = depletion(f_main)
field = q * np.interp(w, x, charge) / eps
F_SI = field * 100
lowering = np.sqrt(q * F_SI / (np.pi * eps * 100))
fk = ((q * F_SI * sc.hbar)**2 / (2 * 0.3 * sc.m_e))**(1 / 3) / q
E_el = E_gap - E_hole
assert E_hole < hv_ref < E_el - lowering
assert E_el + 3 * fk < hv_meas < E_gap
reflect = ((3.5 - 1) / (3.5 + 1))**2
lin = extract(*data, power=1)
read_err = 0.0
for j in range(4):
    for s in (-0.001, 0.001):
        d = list(data)
        d[j] += s
        read_err = max(read_err, abs(extract(*d)[3] / sn_got - 1))

print(f"temperature = {T:.0f} K; area = {area*100:.1f} mm2")
print(f"acceptors N_A = {NA:.1e} cm^-3; traps N_T = {NT:.1e} cm^-3")
print(f"total band bending V = {V:.1f} V; relative permittivity = 11.7")
print(f"photon flux = {flux:.1e} cm^-2 s^-1")
print(f"hole threshold = {E_hole:.2f} eV; electron = {E_el:.2f} eV")
print(f"gap = {E_gap:.2f} eV; photons: reference {hv_ref:.2f} eV, "
      f"measuring {hv_meas:.2f} eV")
print(f"C_0 = {data[0]:.3f} pF")
print(f"C_1 at t_1 = {t1:.0f} s: {data[1]:.3f} pF")
print(f"C_inf = {data[2]:.3f} pF")
print(f"C_ref = {data[3]:.3f} pF")
s0, s1, si, sr = [c**2 for c in data]
print(f"C_inf^2 - C_0^2 = {si-s0:.3f} pF^2")
print(f"C_inf^2 - C_1^2 = {si-s1:.3f} pF^2")
print(f"C_ref^2 - C_0^2 = {sr-s0:.3f} pF^2")
print(f"recovered R = {R:.5f} s^-1; time constant = {1/R:.2f} s")
print(f"recovered f_inf = {occ:.4f}")
print(f"recovered sigma_p = {sp_got:.3e} cm2; input {sp_true:.1e} cm2")
print(f"recovered sigma_n = {sn_got:.3e} cm2; input {sn_true:.1e} cm2")
print(f"input R = {R_true:.4f} s^-1; input f_inf = {f_true:.4f}")
print(f"errors: sigma_p {100*(sp_got/sp_true-1):+.2f} %, "
      f"sigma_n {100*(sn_got/sn_true-1):+.2f} %")
print(f"unrounded data: sigma_p {ideal[2]:.3e}, sigma_n {ideal[3]:.3e} cm2")
print(f"initial slope of f, uniform model = {slope:.5f} s^-1")
print(f"same-transient alternative: N_A = {NA+NT:.2e}, "
      f"N_T = {2*NT:.1e} cm^-3")
print(f"alternative sigma_p = {sp_alt:.1e}, sigma_n = {sn_alt:.1e} cm2")
print(f"using C, not C^2: sigma_p {lin[2]:.3e}, sigma_n {lin[3]:.3e} cm2")
print(f"1 fF error in one reading: sigma_n changes <= {100*read_err:.2f} %")
print(f"rough capture cross sections: hole {cap_h:.0e}, "
      f"electron {cap_e:.0e} cm2")
print(f"thermal speed = {v_th:.2e} cm/s; free holes = {p0:.2e} cm^-3")
print(f"edge layer, abrupt-edge model: bending {bend:.3f} eV, width {lam*1e7:.0f} nm")
print(f"depletion width at C_inf = {w_main*1e7:.0f} nm")
print(f"edge factor (1-lambda/W)^2 = {(1-lam/w_main)**2:.3f}")
print(f"apparent N_T without edge correction = {NT_app:.2e} cm^-3")
print(f"100x hole capture: recovered sigma_n = {strong[3]:.3e} cm2")
print(f"1 % impure reference: f_inf {occ_imp:.4f}, sigma_n {sn_imp:.3e} cm2")
print(f"{V_pulse:.1f} V left in filling pulse, no capture there: weight {weight:.4f}, "
      f"f_inf {occ_bad:.4f}")
print(f"  and sigma_n = {sn_bad:.3e} cm2")
print(f"thermal hole emission at {T:.0f} K = {thermal_hole(T):.1e} s^-1")
print(f"thermal emission reaches 1 % of R at {T_limit:.0f} K")
print(f"photocarrier recapture / R, estimate = {recapture:.1e}")
print(f"leakage giving capture of 1 % of R = {J_limit:.1e} A/cm2")
print(f"maximum field = {field/1e6:.4f} MV/cm")
print(f"Coulomb barrier lowering at that field = {lowering:.3f} eV")
print(f"field broadening energy (mass 0.3 m0) = {fk:.3f} eV")
print(f"single-surface reflection (index 3.5) = {100*reflect:.1f} %")
print("OK")
```

Printed output:

```
temperature = 77 K; area = 1.0 mm2
acceptors N_A = 1.0e+15 cm^-3; traps N_T = 5.0e+13 cm^-3
total band bending V = 10.0 V; relative permittivity = 11.7
photon flux = 1.0e+15 cm^-2 s^-1
hole threshold = 0.28 eV; electron = 0.89 eV
gap = 1.17 eV; photons: reference 0.60 eV, measuring 1.05 eV
C_0 = 28.078 pF
C_1 at t_1 = 10 s: 28.322 pF
C_inf = 28.514 pF
C_ref = 28.656 pF
C_inf^2 - C_0^2 = 24.674 pF^2
C_inf^2 - C_1^2 = 10.913 pF^2
C_ref^2 - C_0^2 = 32.792 pF^2
recovered R = 0.08158 s^-1; time constant = 12.26 s
recovered f_inf = 0.7524
recovered sigma_p = 6.139e-17 cm2; input 6.0e-17 cm2
recovered sigma_n = 2.020e-17 cm2; input 2.0e-17 cm2
input R = 0.0800 s^-1; input f_inf = 0.7500
errors: sigma_p +2.31 %, sigma_n +0.99 %
unrounded data: sigma_p 6.125e-17, sigma_n 2.005e-17 cm2
initial slope of f, uniform model = 0.05998 s^-1
same-transient alternative: N_A = 1.05e+15, N_T = 1.0e+14 cm^-3
alternative sigma_p = 3.0e-17, sigma_n = 5.0e-17 cm2
using C, not C^2: sigma_p 6.187e-17, sigma_n 2.015e-17 cm2
1 fF error in one reading: sigma_n changes <= 1.06 %
rough capture cross sections: hole 1e-15, electron 1e-14 cm2
thermal speed = 5.92e+06 cm/s; free holes = 5.69e+14 cm^-3
edge layer, abrupt-edge model: bending 0.116 eV, width 398 nm
depletion width at C_inf = 3633 nm
edge factor (1-lambda/W)^2 = 0.793
apparent N_T without edge correction = 3.95e+13 cm^-3
100x hole capture: recovered sigma_n = 2.005e-17 cm2
1 % impure reference: f_inf 0.7575, sigma_n 1.940e-17 cm2
0.1 V left in filling pulse, no capture there: weight 0.0130, f_inf 0.7502
  and sigma_n = 2.031e-17 cm2
thermal hole emission at 77 K = 9.1e-09 s^-1
thermal emission reaches 1 % of R at 103 K
photocarrier recapture / R, estimate = 1.8e-04
leakage giving capture of 1 % of R = 1.3e-08 A/cm2
maximum field = 0.0553 MV/cm
Coulomb barrier lowering at that field = 0.052 eV
field broadening energy (mass 0.3 m0) = 0.016 eV
single-surface reflection (index 3.5) = 30.9 %
OK
```
